# Chemical Diffusion of Doubly Charged Oxygen Vacancies with Fast Electrons: a numerical check

```python
"""
Chemical diffusion of doubly charged oxygen vacancies with free electrons.

Result under test: for vacancies (charge +2e, density c, diffusivity Dv) and
electrons (density n = 2c, diffusivity Dn), local neutrality gives
    D_chem = 3 Dv Dn / (Dn + 2 Dv)  ->  3 Dv  when Dn >> 2 Dv.
Also tested: the corrections for fixed acceptors, finite screening length,
electron trapping, degeneracy and Coulomb correlation.
Reduced field u = e E L / (k T); screening length lam^2 = eps k T / (e^2 n).
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import k as kB, e as qe, epsilon_0, m_e, h
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def chem_factor(ratio, c, n):
    """D_chem/Dv for ratio = Dn/Dv and electron density n = 2c - acceptors."""
    return ratio * (n + 4 * c) / (ratio * n + 4 * c)


def screened_factor(lam_over_L):
    """D_eff/Dv of the slowest film mode, fast electrons."""
    return 1 + 2 / (1 + (np.pi * lam_over_L) ** 2)


def simulate(lam_over_L, ratio, amplitude, cells=50):
    """Nonlinear drift-diffusion with Poisson's equation in a sealed film.
    Units: L = 1, Dv = 1, mean c = 1. Neutrality is not imposed.
    Returns the measured D_eff/Dv and the drift/diffusion flux ratio."""
    dx = 1 / cells
    x = (np.arange(cells) + 0.5) * dx
    s = 2 * lam_over_L ** 2

    def rates(t, y):
        c, u = y[:cells], y[cells:]
        u_all = np.concatenate(([0.0], u, [0.0]))
        n = 2 * c - s * np.diff(u_all) / dx
        jv = -np.diff(c) / dx + (c[1:] + c[:-1]) * u
        jn = -ratio * (np.diff(n) / dx + 0.5 * (n[1:] + n[:-1]) * u)
        jv_all = np.concatenate(([0.0], jv, [0.0]))
        return np.concatenate((-np.diff(jv_all) / dx, -(2 * jv - jn) / s))

    start = np.concatenate((1 + amplitude * np.cos(np.pi * x),
                            np.zeros(cells - 1)))
    times = [0.01, 0.05]
    sol = solve_ivp(rates, (0, times[1]), start, method="Radau",
                    t_eval=times, rtol=1e-6, atol=1e-8)
    assert sol.success
    modes = [2 * np.mean(sol.y[:cells, i] * np.cos(np.pi * x))
             for i in range(2)]
    factor = np.log(modes[0] / modes[1]) / (np.pi ** 2 * (times[1] - times[0]))
    c, u = sol.y[:cells, 1], sol.y[cells:, 1]
    m = cells // 2 - 1
    drift = (c[m] + c[m + 1]) * u[m]
    diffusion = -(c[m + 1] - c[m]) / dx
    return factor, drift / diffusion


# ---- Nonlinear simulation against the neutral formula ----
sim_fast, sim_share = simulate(0.01, 1000.0, 0.5)
assert abs(sim_fast / chem_factor(1000.0, 1, 2) - 1) < 5e-3
assert abs(sim_share / (2 * 999 / 1002) - 1) < 1e-2
sim_slow, _ = simulate(0.01, 2.0, 0.5)
assert abs(sim_slow / chem_factor(2.0, 1, 2) - 1) < 5e-3

# ---- A uniform current adds only a uniform vacancy flux ----
c_s, grad, field, Dv_s, Dn_s, j_s = sp.symbols("c grad field Dv Dn j")
flux_v = -Dv_s * grad + 2 * Dv_s * c_s * field
flux_n = -Dn_s * 2 * grad - Dn_s * 2 * c_s * field
field_sol = sp.solve(sp.Eq(2 * flux_v - flux_n, j_s), field)[0]
expected = (-3 * Dv_s * Dn_s * grad + Dv_s * j_s) / (Dn_s + 2 * Dv_s)
assert sp.simplify(flux_v.subs(field, field_sol) - expected) == 0
zero_current_field = -(Dn_s - Dv_s) / (Dn_s + 2 * Dv_s) * grad / c_s
assert sp.simplify(field_sol.subs(j_s, 0) - zero_current_field) == 0

# ---- Fixed acceptors: slow eigenvalue of linearised transport ----
for acceptors in (-1.0, 0.0, 0.8):
    for ratio in (3.0, 100.0):
        n0, g = 2 - acceptors, 1e6
        matrix = np.array([[1 + 4 * g, -2 * g],
                           [-2 * ratio * n0 * g, ratio * (1 + n0 * g)]])
        slow = min(np.linalg.eigvals(matrix).real)
        assert abs(slow / chem_factor(ratio, 1, n0) - 1) < 1e-4

# ---- Worked example: rough values for a perovskite high-k film ----
T, T_use = 1000.0, 400.0          # K
L, L_gate = 100e-9, 5e-9          # m
c0 = 1e25                         # m^-3
acceptor_density = 1e24           # m^-3
eps_r = 100.0
prefactor, barrier = 5e-7, 0.7    # m^2/s, eV
mobility = 0.5e-4                 # m^2/(V s)
mass_ratio = 4.0                  # density-of-states mass / electron mass
binding = 0.05                    # eV, one electron on a vacancy
oxygen_sites = 5e28               # m^-3
hop = 0.28e-9                     # m
amplitude = 0.10

n0 = 2 * c0
Vt = kB * T / qe
Dv = prefactor * np.exp(-barrier / Vt)
Dn = mobility * Vt
ratio = Dn / Dv
factor = chem_factor(ratio, c0, n0)
D_chem = factor * Dv
tau = L ** 2 / (np.pi ** 2 * D_chem)
tau_no_field = L ** 2 / (np.pi ** 2 * Dv)

# Internal field from the electron equilibrium condition.
z = np.linspace(0, 1, 20001)
log_density = np.log(1 + amplitude * np.cos(np.pi * z))
peak_field = Vt / L * np.max(np.abs(np.gradient(log_density, z)))
hop_energy_ratio = peak_field * hop / Vt   # (2e E hop/2) / kT

# ---- Finite screening length ----
lam = np.sqrt(eps_r * epsilon_0 * kB * T / (qe ** 2 * n0))
factor_film = screened_factor(lam / L)
factor_gate = screened_factor(lam / L_gate)
L_half = np.pi * lam
sim_film, _ = simulate(lam / L, 1e4, amplitude)
sim_gate, _ = simulate(lam / L_gate, 1e4, amplitude)
assert abs(sim_film / factor_film - 1) < 1e-2
assert abs(sim_gate / factor_gate - 1) < 1e-2
assert abs(screened_factor(lam / L_half) - 2) < 1e-12

# ---- Fixed acceptors ----
factor_acc = chem_factor(ratio, c0, n0 - acceptor_density)


def band_density(temp):
    return 2 * (2 * np.pi * mass_ratio * m_e * kB * temp / h ** 2) ** 1.5


def trapping(temp):
    """D_eff/Dv and fraction of vacancies holding one electron."""
    K = 2 * np.exp(binding * qe / (kB * temp)) / band_density(temp)

    def electrons(C):
        return C * brentq(lambda r: r - (2 + K * C * r) / (1 + K * C * r),
                          1.0, 2.0, xtol=1e-14)

    step = 1e-4
    up, down = c0 * (1 + step), c0 * (1 - step)
    n_up, n_down = electrons(up), electrons(down)
    from_flux = 1 + (n_up - n_down) / (up - down)
    # Independent road: gradient of the neutral-vacancy chemical potential.
    activity_up = up / (1 + K * n_up) * n_up ** 2
    activity_down = down / (1 + K * n_down) * n_down ** 2
    from_potential = np.log(activity_up / activity_down) / np.log(up / down)
    assert abs(from_flux - from_potential) < 1e-5
    n_mid = electrons(c0)
    return from_flux, K * n_mid / (1 + K * n_mid)


factor_trap, trapped = trapping(T)
factor_trap_use, trapped_use = trapping(T_use)
Dv_use = prefactor * np.exp(-barrier * qe / (kB * T_use))
tau_use = L ** 2 / (np.pi ** 2 * factor_trap_use * Dv_use)


# ---- Electron degeneracy from the Fermi integral ----
def filling(eta):
    integral = quad(lambda y: 2 * y * y / (1 + np.exp(y * y - eta)), 0, 8,
                    epsabs=1e-13, epsrel=1e-11)[0]
    return 2 / np.sqrt(np.pi) * integral


fill = n0 / band_density(T)
eta0 = brentq(lambda eta: filling(eta) - fill, -15, 5)
d_eta = 0.01
degeneracy = 2 * d_eta / np.log(filling(eta0 + d_eta) / filling(eta0 - d_eta))
assert abs(degeneracy - (1 + fill / 2 ** 1.5)) < 5e-5
factor_deg = 1 + 2 * degeneracy

# ---- Coulomb correlation from the free energy of the neutral mixture ----
bjerrum = qe ** 2 / (4 * np.pi * eps_r * epsilon_0 * kB * T)
kappa = np.sqrt(qe ** 2 * (4 * c0 + n0) / (eps_r * epsilon_0 * kB * T))
coulomb = kappa ** 3 / (12 * np.pi * c0)
mp.mp.dps = 30
ideal = mp.diff(lambda s: s * mp.log(s) + 2 * s * mp.log(2 * s), 1, 2)
total = mp.diff(lambda s: s * mp.log(s) + 2 * s * mp.log(2 * s)
                - coulomb * s ** mp.mpf("1.5"), 1, 2)
assert abs(ideal - 3) < 1e-8
factor_coul = 3 - 1.5 * bjerrum * kappa
assert abs(total - factor_coul) < 1e-8

# ---- Output ----
print("TESTS OF THE FORMULA")
print(f"Simulation, Dn/Dv=1000: D_chem/Dv = {sim_fast:.3f}")
print(f"Formula, Dn/Dv=1000: D_chem/Dv = {chem_factor(1000., 1, 2):.3f}")
print(f"Simulation, drift/diffusion flux = {sim_share:.3f}")
print(f"Simulation, Dn/Dv=2: D_chem/Dv = {sim_slow:.3f}")
print(f"Formula, Dn/Dv=2: D_chem/Dv = {chem_factor(2., 1, 2):.3f}")
print("INPUTS (rough, perovskite high-k film)")
print(f"Anneal temperature = {T:.0f} K")
print(f"Film thickness = {L*1e9:.0f} nm")
print(f"Vacancy density = {c0*1e-6:.1e} cm^-3")
print(f"Electron density = {n0*1e-6:.1e} cm^-3")
print(f"Relative permittivity = {eps_r:.0f}")
print(f"Diffusion prefactor = {prefactor*1e4:.1e} cm^2/s")
print(f"Migration barrier = {barrier:.2f} eV")
print(f"Electron mobility = {mobility*1e4:.2f} cm^2/Vs")
print(f"Density-of-states mass = {mass_ratio:.1f} m_e")
print(f"Electron binding energy = {binding:.2f} eV")
print(f"Acceptor density = {acceptor_density*1e-6:.1e} cm^-3")
print(f"Oxygen site density = {oxygen_sites*1e-6:.1e} cm^-3")
print(f"Hop length = {hop*1e9:.2f} nm")
print(f"Relative density amplitude = {amplitude:.2f}")
print("RESULTS")
print(f"Thermal voltage = {Vt:.5f} V")
print(f"Vacancy diffusivity = {Dv*1e4:.3e} cm^2/s")
print(f"Electron diffusivity = {Dn*1e4:.3e} cm^2/s")
print(f"Dn/Dv = {ratio:.3e}")
print(f"D_chem/Dv = {factor:.5f}")
print(f"D_chem = {D_chem*1e4:.3e} cm^2/s = {D_chem:.3e} m^2/s")
print(f"Relaxation time = {tau*1e6:.3f} us")
print(f"Relaxation time without field = {tau_no_field*1e6:.3f} us")
print(f"Peak internal field = {peak_field*1e-8:.5f} MV/cm")
print(f"Field energy per half hop / kT = {hop_energy_ratio:.2e}")
print("NEGLECTED EFFECTS: D_eff/Dv, each alone")
print(f"Electron screening length = {lam*1e9:.2f} nm")
print(f"Finite screening, {L*1e9:.0f} nm film: {factor_film:.3f}")
print(f"  same, simulation: {sim_film:.3f}")
print(f"Finite screening, {L_gate*1e9:.0f} nm film: {factor_gate:.3f}")
print(f"  same, simulation: {sim_gate:.3f}")
print(f"Thickness where factor is 2 = {L_half*1e9:.1f} nm")
print(f"Fixed acceptors: {factor_acc:.3f}")
print(f"Trapping at {T:.0f} K: {factor_trap:.3f}")
print(f"  vacancies holding an electron = {100*trapped:.1f} %")
print(f"Degeneracy: {factor_deg:.3f}")
print(f"  n / band density of states = {fill:.4f}")
print(f"Coulomb correlation: {factor_coul:.3f}")
print(f"  Bjerrum length = {bjerrum*1e9:.3f} nm")
print(f"  total screening length = {1e9/kappa:.2f} nm")
print(f"Vacancy site fraction = {c0/oxygen_sites:.1e}")
print(f"USE AT {T_use:.0f} K, trapping included")
print(f"Trapping at {T_use:.0f} K: {factor_trap_use:.3f}")
print(f"  vacancies holding an electron = {100*trapped_use:.1f} %")
print(f"Vacancy diffusivity = {Dv_use*1e4:.3e} cm^2/s")
print(f"Relaxation time = {tau_use:.3f} s")
print("ALL CHECKS PASSED")
```

Running it gives:

```
TESTS OF THE FORMULA
Simulation, Dn/Dv=1000: D_chem/Dv = 2.991
Formula, Dn/Dv=1000: D_chem/Dv = 2.994
Simulation, drift/diffusion flux = 1.992
Simulation, Dn/Dv=2: D_chem/Dv = 1.499
Formula, Dn/Dv=2: D_chem/Dv = 1.500
INPUTS (rough, perovskite high-k film)
Anneal temperature = 1000 K
Film thickness = 100 nm
Vacancy density = 1.0e+19 cm^-3
Electron density = 2.0e+19 cm^-3
Relative permittivity = 100
Diffusion prefactor = 5.0e-03 cm^2/s
Migration barrier = 0.70 eV
Electron mobility = 0.50 cm^2/Vs
Density-of-states mass = 4.0 m_e
Electron binding energy = 0.05 eV
Acceptor density = 1.0e+18 cm^-3
Oxygen site density = 5.0e+22 cm^-3
Hop length = 0.28 nm
Relative density amplitude = 0.10
RESULTS
Thermal voltage = 0.08617 V
Vacancy diffusivity = 1.483e-06 cm^2/s
Electron diffusivity = 4.309e-02 cm^2/s
Dn/Dv = 2.905e+04
D_chem/Dv = 2.99979
D_chem = 4.449e-06 cm^2/s = 4.449e-10 m^2/s
Relaxation time = 2.278 us
Relaxation time without field = 6.832 us
Peak internal field = 0.00272 MV/cm
Field energy per half hop / kT = 8.84e-04
NEGLECTED EFFECTS: D_eff/Dv, each alone
Electron screening length = 4.88 nm
Finite screening, 100 nm film: 2.954
  same, simulation: 2.953
Finite screening, 5 nm film: 1.192
  same, simulation: 1.192
Thickness where factor is 2 = 15.3 nm
Fixed acceptors: 3.105
Trapping at 1000 K: 2.897
  vacancies holding an electron = 5.4 %
Degeneracy: 3.012
  n / band density of states = 0.0164
Coulomb correlation: 2.911
  Bjerrum length = 0.167 nm
  total screening length = 2.82 nm
Vacancy site fraction = 2.0e-04
USE AT 400 K, trapping included
Trapping at 400 K: 2.491
  vacancies holding an electron = 31.7 %
Vacancy diffusivity = 7.575e-12 cm^2/s
Relaxation time = 0.537 s
ALL CHECKS PASSED
```
